# Terminal noise in device simulation from one adjoint impedance-field solve

## Two resistors, and what the noise setting decides

Connect resistors \(R_1,R_2\) in series and short-circuit the chain. Let a fluctuation current \(s_1\) flow in parallel with \(R_1\). If the loop current is \(I\), resistor 1 carries \(I-s_1\) and resistor 2 carries \(I\). The total voltage vanishes:
\[
R_1(I-s_1)+R_2I=0,\qquad I=\frac{R_1}{R_1+R_2}\,s_1 .
\]
The transfer factor of source \(k\) is thus \(H_k=R_k/R\), with \(R=R_1+R_2\), and the factors add to one. Independent thermal sources of one-sided density \(4kT/R_k\) give
\[
S_I=\sum_k\frac{R_k^2}{R^2}\frac{4kT}{R_k}=\frac{4kT}{R}.
\]

A device simulator faces the same sum with hundreds or thousands of local sources. Its noise setting decides how the \(H_k\) are found. A direct calculation excites one source at a time and reads the terminal. An adjoint calculation starts from the terminal and returns every factor in one solve. The two answers are equal, as shown below; the cost differs.

## The local source on a mesh edge

Take one dimension, electrons only, cross-section \(A\), current positive along \(+x\), and Boltzmann statistics. With mobility \(\mu\), \(V_T=kT/q\) and \(D=\mu V_T\),
\[
J=qn\mu E+qD\,\frac{dn}{dx}+\xi ,
\]
where \(\xi\) is the current fluctuation caused by scattering. For one electron, the velocity correlation \(C(\tau)\) obeys \(\int_0^\infty C\,d\tau=D_s\), which defines the noise diffusivity. Far below the scattering rate its one-sided spectrum is \(2\int_{-\infty}^{\infty}C\,d\tau=4D_s\). A slice \(dx\) holds \(nA\,dx\) electrons, taken as independent, and each contributes \(q/(A\,dx)\) times its velocity to the current density. Hence
\[
S_\xi=nA\,dx\left(\frac{q}{A\,dx}\right)^2 4D_s=\frac{4q^2D_sn}{A\,dx},
\]
which is \((4q^2D_sn/A)\,\delta(x-x')\) in the continuum.

On an edge of length \(h\) let \(\Delta=(\psi_R-\psi_L)/V_T\), with \(\psi\) the potential, so \(E=-V_T\Delta/h\). Charge is stored at the nodes, so \(J\) is constant along the edge:
\[
J=qD\left(n'-\frac{\Delta}{h}n\right)+\xi .
\]
Multiplication by \(e^{-\Delta x/h}\) turns the bracket into a derivative. Integrating, and dividing by \(\int_0^he^{-\Delta x/h}dx=h(1-e^{-\Delta})/\Delta\), gives
\[
J=\frac{qD}{h}\left[B(\Delta)n_R-B(-\Delta)n_L\right]+\int_0^h w\,\xi\,dx,
\]
\[
B(u)=\frac{u}{e^u-1},\qquad w=\frac{\Delta\,e^{-\Delta x/h}}{h(1-e^{-\Delta})}.
\]
This is the Scharfetter–Gummel flux with its own noise source \(s_e=A\int w\xi\,dx\), whose density is \(S_e=4q^2D_sA\int w^2n\,dx\).

The steady profile on the edge is \(n=a_0+b_0e^{\Delta x/h}\). Its two parts need
\[
\int w^2dx=\frac{\Delta}{2h}\,\frac{1+e^{-\Delta}}{1-e^{-\Delta}}=\frac{B(\Delta)+B(-\Delta)}{2h},
\]
\[
\int w^2e^{\Delta x/h}dx=\frac{\Delta}{h(1-e^{-\Delta})}=\frac{B(-\Delta)}{h}=\frac{B(\Delta)e^{\Delta}+B(-\Delta)}{2h},
\]
the last step because \(B(-\Delta)=e^\Delta B(\Delta)\). With \(n_L=a_0+b_0\) and \(n_R=a_0+b_0e^\Delta\), they combine to
\[
S_e=\frac{4q^2D_s\bar nA}{h},\qquad
\bar n=\tfrac12\left[B(\Delta)n_R+B(-\Delta)n_L\right].
\]
For uniform \(n\), \(\bar n/n=(\Delta/2)\coth(\Delta/2)\approx1+\Delta^2/12\). Where the transfer factor varies little from edge to edge, this excess is a mesh error, and it calls for potential steps well below \(V_T\) per edge.

## One transposed solve

Number the nodes \(0,\dots,N\), and let edge \(e\) join nodes \(e\) and \(e+1\). Use phasors \(e^{i\omega t}\) and fix both contact voltages and contact densities. Let \(\delta I_e\) be the linear response of the edge current to potentials and densities, including the response of \(\mu(E)\). At interior node \(i\), since \(q\,\partial n/\partial t=\partial J/\partial x\),
\[
\delta I_i-\delta I_{i-1}-i\omega qhA\,\delta n_i=-(s_i-s_{i-1}).
\]
Together with the linearised Poisson equation this reads \(Mu=b\). Here \(u\) collects \(\delta\psi\) and \(\delta n\), and \(b\) is nonzero in the continuity rows alone. The terminal current, read at the left contact with its displacement part, is
\[
\delta I=\delta I_0-i\omega\frac{\varepsilon A}{h}(\delta\psi_1-\delta\psi_0)+s_0=c^Tu+s_0 .
\]

Solve \(M^Ty=c\). Then \(c^Tu=y^TMu=y^Tb\), whatever the source. Writing \(\lambda_i=-y_i\) for the continuity rows,
\[
\delta I=s_0+\sum_{i=1}^{N-1}\lambda_i(s_i-s_{i-1}).
\]
Collect the terms in each \(s_e\), and set \(\lambda_0=1\), \(\lambda_N=0\) to absorb the end terms:
\[
\delta I=\sum_{e=0}^{N-1}H_es_e,\qquad H_e=\lambda_e-\lambda_{e+1}.
\]
The plain transpose appears, without complex conjugation, because \(c^Tu\) contains no conjugate. The factors add to one at every frequency, as in the resistor chain: an equal source on all edges has no divergence and passes straight to the terminal.

For uncorrelated edge sources,
\[
S_I(f)=\sum_e|H_e(f)|^2S_e .
\]
Correlated sources require \(\sum_{ee'}H_eS_{ee'}H_{e'}^*\) instead.

If the terminal is open, a voltage \(V\) develops at the right contact. With \(Y\) the admittance for current entering there, the current along \(+x\) is \(-YV+\sum H_es_e=0\). With \(Z=1/Y\),
\[
V=\sum_eZ_es_e,\qquad Z_e=ZH_e,\qquad S_V=|Z|^2S_I .
\]
The set \(Z_e\) is the discrete impedance field.

As a test, every source of a 150-edge mesh of the diode treated below was inserted, with either sign, into a separate nonlinear steady simulation. The zero-frequency factors agreed with the adjoint ones to \(8\times10^{-7}\) of the largest factor. The separate runs used 804 matrix factorisations and the adjoint one. A fairer competitor is a linear direct calculation, which also factorises once but then needs one back-substitution per source. At 100 GHz, nonlinear time-domain runs with a sinusoidal source at two positions agreed to \(1\times10^{-5}\) of the largest factor.

## Equilibrium: the result must be Nyquist noise

Write \(n=n_ie^{(\psi-\varphi)/V_T}\), with \(\varphi\) the quasi-Fermi potential. Because \(B(-\Delta)e^{\psi_L/V_T}=B(\Delta)e^{\psi_R/V_T}\), the edge current is
\[
I_e=\frac{qDA}{h}n_iB(\Delta)e^{\psi_R/V_T}\left(e^{-\varphi_R/V_T}-e^{-\varphi_L/V_T}\right).
\]
At equilibrium \(\varphi\) is constant and the bracket vanishes, so its variation alone survives:
\[
\delta I_e=-g_e(\delta\varphi_R-\delta\varphi_L),\qquad g_e=\frac{qDA\bar n}{hV_T}.
\]
With \(D_s=D\), \(S_e=4qV_Tg_e=4kTg_e\): each edge is a thermal resistor. The charge \(qhA\,\delta n=(qhAn/V_T)(\delta\psi-\delta\varphi)\) is that of a capacitor between the \(\varphi\) and \(\psi\) nodes, and Poisson's equation adds capacitors \(\varepsilon A/h\) between neighbouring \(\psi\) nodes.

Such a network is reciprocal, so \(|H_e|\) equals the voltage across \(g_e\) per unit terminal voltage. The capacitors dissipate nothing, hence \(\mathrm{Re}\,Y=\sum g_e|H_e|^2\) and
\[
S_I=4kT\,\mathrm{Re}\,Y .
\]
The computed equilibrium noise met this at 1, 100 and 1000 GHz to a relative \(2\times10^{-13}\). Under bias the proof fails: the bracket no longer vanishes, reciprocity is lost, and the transposed matrix is needed.

## A biased uniform bar: why a good impedance is not enough

Let the doping \(N_d\) be uniform, with \(n=N_d\) at both contacts and a steady field \(E\). Define the signed quantity \(v=\mu E\), \(\sigma'=qN_d\,dv/dE\) and \(a=\sigma'+i\omega\varepsilon\). The fluctuation of the total current density is
\[
\delta J_t=a\,\delta E+qv\,\delta n+qD\,\delta n'+\xi .
\]
Poisson's equation, \(\varepsilon\,\delta E'=-q\,\delta n\), removes the density:
\[
\delta J_t=-\varepsilon D\,\delta E''-\varepsilon v\,\delta E'+a\,\delta E+\xi .
\]
Multiply by a function \(z(x)\) and integrate by parts, using \(\delta E'=0\) at the contacts:
\[
\delta J_t\!\int\! z=\int(-\varepsilon Dz''+\varepsilon vz'+az)\,\delta E+\varepsilon\left[(Dz'-vz)\,\delta E\right]_0^L+\int z\xi .
\]
Choose \(z\) so that the first bracket equals 1 and \(Dz'=vz\) at both ends. At fixed voltage \(\int\delta E=0\), and therefore
\[
\delta J_t=\frac{\int z\,\xi\,dx}{\int z\,dx}.
\]
So \(H_e/h\) tends to \(z/\int z\,dx\). Without a source, a uniform \(\delta E\) solves the equation, so \(ZA=\int z\,dx=L/a\).

The solution is \(1/a\) plus exponentials with rates \(r_\pm=[v\pm\sqrt{v^2+4Da/\varepsilon}]/(2D)\). Let electrons enter at the left, so \(v=-|v|\), and let \(D|a|/\varepsilon\ll v^2\) and \(L\gg D/|v|\). Then \(r_+\approx a/(\varepsilon|v|)\), and the slowly varying part is
\[
z_s(x)=\frac1a\left[1-e^{-r_+(L-x)}\right].
\]
It falls to zero at the collecting contact, linearly if \(|r_+|L\ll1\). The rest is a layer \(c_1e^{r_-x}\) with \(r_-\approx-|v|/D\). The left boundary condition, with \(Dr_--v=-Dr_+\), gives \(c_1\approx|v|z_s(0)/(Dr_+)\). The layer has width \(D/|v|=V_T/|E|\) and area \(z_s(0)/r_+\), which does not shrink with its width.

For a 200 nm bar at 1 V, with the GaN parameters given below, \(V_T/|E|=0.0259\ \mathrm V/(50\ \mathrm{kV/cm})\approx5\) nm. At low frequency \(1/r_+=\varepsilon|v|/\sigma'\approx490\) nm. The layer then holds the fraction \((1-e^{-r_+L})/(r_+L)\approx0.8\) of the total weight.

At 200 GHz the computed \(H_e/h\) differed from the closed solution at the edge midpoints by \(1.5\times10^{-3}\) of its maximum on a 1 nm mesh and by \(3.7\times10^{-4}\) on a 0.5 nm mesh, a second-order fall. Most of this is the gap between the edge average of the layer exponential and its midpoint value, \(\Delta^2/24\approx1.6\times10^{-3}\) for \(|\Delta|=0.19\) at 1 nm. Against edge averages of the closed solution the differences are about \(1.2\times10^{-4}\) and \(3\times10^{-5}\), again second order. The impedance agreed to rounding error, because the mesh represents a uniform field without error. A converged impedance therefore does not show that the transfer factors have converged.

The noise sum is more forgiving in the thin layer. Averaging \(e^{-|E|x/V_T}\) over each edge lowers its mean square by the factor \(\tanh(|\Delta|/2)/(|\Delta|/2)\), and the excess in \(\bar n\) found earlier cancels exactly this loss. Where \(z\) varies slowly there is no such loss, and the excess remains as an error.

## A GaN diode at 2 V

The example is an n⁺/n/n⁺ diode with layers of 100/400/100 nm, doping \(10^{18}\) and \(5\times10^{16}\ \mathrm{cm^{-3}}\), area 10 µm² and a lattice at 300 K. The mobility is \(\mu=\mu_0/\sqrt{1+(\mu_0E/v_s)^2}\), with rough values \(\mu_0=900\ \mathrm{cm^2/Vs}\), \(v_s=1.5\times10^7\) cm/s and relative permittivity 8.9.

The adjoint method does not supply \(D_s\). Here \(D_s=\mu kT_n/q\), with a local energy balance
\[
T_n=T+\frac{2\tau_E}{3k}\frac{JE}{n},
\]
not allowed below \(T\), and a rough \(\tau_E=0.15\) ps. At \(x=400\) nm the current density \(1.333\times10^5\ \mathrm{A/cm^2}\) and \(n=5.72\times10^{16}\ \mathrm{cm^{-3}}\) give a velocity \(J/(qn)=1.45\times10^7\) cm/s. In 68.3 kV/cm an electron gains 0.149 eV during \(\tau_E\). Two thirds of this, divided by \(k\), is about 1150 K, so \(T_n\approx1450\) K.

At 10 GHz the factor \(|H_e|/h\), multiplied by 400 nm, is 1.63 at \(x=200\) nm, 0.74 at 400 nm and 0.19 at 480 nm. The fall towards the collecting side resembles \(z_s\), although the field here is not uniform. The half of the layer nearer the injecting contact supplies 75% of the noise, although the electrons are hotter in the other half. The n⁺ regions together supply about 0.02%.

The sum is \(S_I=5.44\times10^{-22}\ \mathrm{A^2/Hz}\), or 23.3 pA/√Hz. With \(Z=483.5-23.6i\ \Omega\),
\[
S_V=(483.5^2+23.6^2)(5.44\times10^{-22})=1.27\times10^{-16}\ \mathrm{V^2/Hz},
\]
or 11.3 nV/√Hz. Equal weights across the n layer, with the same sources, would give \(4.42\times10^{-22}\ \mathrm{A^2/Hz}\), 19% less.

The terminal noise temperature \(S_I/(4k\,\mathrm{Re}\,Y)\) is about 4800 K, well above the local \(T_n\) at every listed position. In this model hot electrons are not the whole cause. With all sources set to 300 K and the steady state unchanged, \(S_I\) is \(1.76\times10^{-22}\ \mathrm{A^2/Hz}\), which still corresponds to about 1550 K. The source contains the mobility \(v/E\), whereas the admittance responds to \(dv/dE\), smaller here by the factor \(1+(\mu_0E/v_s)^2\). Space charge also changes \(Y\), so this factor alone does not predict the temperature.

From 1 to 300 GHz, \(S_I\) rises by 12% while \(\mathrm{Re}\,Y\) falls from 2.06 to 1.39 mS. Doubling the mesh spacing from 0.5 to 1 nm changes \(S_I\) at 10 GHz by 0.2%.

## How far this stands from a real diode

The dimensions and doping are plausible for GaN, but the current density is high for continuous operation. Spreading resistance into bulk GaN alone gives a rise of about 19 K; a mounted device adds further thermal resistance. The value of \(\tau_E\) is only a rough one. With the steady state fixed, the excess over the 300 K-source result is proportional to it, so a 10% change in \(\tau_E\) moves \(S_I\) by about 7%. Letting \(T_n\) lag behind the local balance lowers \(S_I\) by 9% if the lag length is the drift distance in \(\tau_E\), and by about 15% if it is 5/3 as long, as an energy flux of \(\tfrac52kT_n\) per electron suggests. Raising the diffusion temperature in the transport equation to 1107 K everywhere, contacts included, raises it by 9% at the same bias. A rough 20 Ω of contact resistance, with the inner diode kept at 2 V, lowers it by 7.5%. These are separate estimates, not an error bar. The form assumed for \(D_s\) matters more than any of them. With \(dv/dE\) in place of \(v/E\) and the same \(T_n\), \(S_I\) falls by about 83%, and the noise temperature for 300 K sources falls from about 1550 K to about 320 K. The high-field \(D_s\) of a real diode has to come from measurement or a kinetic calculation.

With a rough Hooge parameter of \(10^{-4}\) and equal weights across the n layer, flicker noise equals the computed noise near 0.12 GHz, so it would add about 12% at 1 GHz. The uneven factors \(H_e\) raise this to roughly 17%. Both figures let the local mobility fluctuate with a field-independent Hooge parameter; if \(\mu_0\) is what fluctuates, velocity saturation damps the source by \([1+(\mu_0E/v_s)^2]^{-2}\) and the addition is below 1%. The peak field, 92 kV/cm, is far below breakdown and below the rough 150 kV/cm of the GaN velocity peak, which this mobility law lacks. The mean free path, about 27 nm, exceeds the layer's Debye length of 16 nm. Drift-diffusion is therefore doubtful at the n⁺/n junctions, and none of the estimates above covers that error.

## Choosing the setting

- **Adjoint or direct.** Choose the adjoint when sources outnumber the terminals of interest. At each frequency every terminal needs one transposed solve, and all terminals share one factorisation. With factors \(H^{(j)}_e\) for terminal \(j\), the cross-spectra are \(\sum_eH^{(j)}_eH^{(k)*}_eS_e\). If the response throughout the device to a few sources is wanted, solve directly.
- **Linearisation.** Use the complete derivative matrix, including \(d\mu/dE\). An approximate matrix may still lead Newton's method to the right steady state, but \(H_e\) is computed from the matrix itself and inherits its errors.
- **Mesh.** Refine until \(S_I\) settles, not just \(Z\). Where a fixed-density contact injects directly into a lightly doped, high-field region, resolve the length \(V_T/|E|\) if the spatial profile of \(H_e\) is wanted; the sum \(S_I\) is less sensitive to it.
- **Source model.** First set \(D_s=\mu kT/q\) at zero bias and check \(S_I=4kT\,\mathrm{Re}\,Y\). This checks the factors and most of the assembly. It does not check the hot-electron model or the \(d\mu/dE\) terms, which are proportional to the current and vanish at zero bias; compare those with separate simulations under bias.

The numerical output below lists the profile at five positions and the noise and admittance at four frequencies.

## Calculated quantities

```
Rough GaN inputs: mobility 900 cm2/Vs, vsat 1.50e+07 cm/s, relative permittivity 8.9
Rough energy relaxation time 0.15 ps, mass 0.20 m_e
Layers 100/400/100 nm, doping 1.0e+18/5.0e+16 cm^-3
Area 10 um2, bias 2.0 V, lattice 300 K, mesh 0.5 nm, edges 1200
Edge-source quadrature, max relative error: 2.2e-16
Separate steady simulations, max error/max|H|: 7.9e-07
Test mesh: 150 sources, 804 factorisations by separate simulations, 1 by adjoint
DC slope against admittance, relative error: 1.6e-06
Constant-current voltage transfer, relative error: 6.7e-08
Time-domain transfer at 100 GHz, error/max|H|: 9.9e-06
Nyquist at 1, 100, 1000 GHz, max relative error: 1.6e-13
Uniform bar (200 nm, 1 V, 200 GHz), transfer error at 1 and 0.5 nm mesh: 1.46e-03, 3.66e-04
Uniform bar impedance, relative error at 0.5 nm mesh: 5.80e-15
Worked S_I, change from 0.5 to 1 nm mesh: 0.20 %
Current 13.334 mA, density 1.333e+05 A/cm2
Peak field: 91.9 kV/cm
Profile at 10 GHz; weight = |H|/h times 400 nm
x=120 nm: field 3.9 kV/cm, n 9.34e16 cm^-3, T_n 340 K, weight 0.313, |Z_e|/h 0.378 ohm/nm
x=200 nm: field 34.2 kV/cm, n 6.12e16 cm^-3, T_n 840 K, weight 1.630, |Z_e|/h 1.973 ohm/nm
x=300 nm: field 53.1 kV/cm, n 5.81e16 cm^-3, T_n 1183 K, weight 1.347, |Z_e|/h 1.630 ohm/nm
x=400 nm: field 68.3 kV/cm, n 5.72e16 cm^-3, T_n 1456 K, weight 0.739, |Z_e|/h 0.895 ohm/nm
x=480 nm: field 79.5 kV/cm, n 5.71e16 cm^-3, T_n 1648 K, weight 0.185, |Z_e|/h 0.224 ohm/nm
Noise shares, left n+/left half layer/right half layer/right n+: 0.01/75.22/24.76/0.01 %
f=1 GHz: S_I 5.4379e-22 A2/Hz, Y 2.0642+0.0101i mS
f=10 GHz: S_I 5.4385e-22 A2/Hz, Y 2.0633+0.1009i mS
f=100 GHz: S_I 5.5038e-22 A2/Hz, Y 1.9732+1.0258i mS
f=300 GHz: S_I 6.0715e-22 A2/Hz, Y 1.3867+3.5698i mS
10 GHz impedance: 483.5-23.6i ohm
10 GHz current noise: 23.32 pA/sqrt(Hz)
10 GHz open-circuit S_V: 1.2745e-16 V2/Hz
10 GHz voltage noise: 11.289 nV/sqrt(Hz)
10 GHz terminal noise temperature: 4773 K
S_I/(2qI) at 10 GHz: 0.1273
S_I with sources at lattice temperature: 1.7635e-22 A2/Hz
S_I with equal weights in the layer only: 4.4193e-22 A2/Hz
Nonlocal electron heating changes S_I by -9.2 %
Transport diffusion at 1107 K everywhere changes S_I by +9.3 %, current by +6.2 %
Self-heating about 18.7 K (rough 2 W/cmK) changes S_I by -1.6 %
Contact resistance 20 ohm (rough 1e-6 ohm cm2 each) changes S_I by -7.5 %
Flicker corner (rough Hooge parameter 1e-04): 0.121 GHz
Degeneracy, first correction to D/mu: n+ 15.8 %, layer 0.79 %
Momentum relaxation 0.102 ps; (omega tau)^2 at 10, 100, 300 GHz: 4.1e-05, 4.1e-03, 3.7e-02
Mean free path 26.7 nm, layer Debye length 15.9 nm
Peak field/rough 3 MV/cm breakdown: 0.031; /rough 150 kV/cm velocity peak: 0.61
```
